**Full CI and the connected quadruple amplitude for two H2 molecules**

For two non-interacting minimal-basis H2 molecules, the quadruple coefficient $c_Q$ equals the product $c_Ac_B$ of the monomer doubles coefficients, and the connected amplitude $T_4$ vanishes. All coefficients are relative to a reference coefficient of 1. The program builds the 36-determinant matrix from ladder operators, diagonalizes it, and obtains $T_4$ from the logarithm of the wave operator. It asserts that the result agrees with separate monomer full CI calculations, that four determinants decouple from the rest, and that the exponential of the monomer doubles reproduces the full CI vector. It also asserts that mixing the two occupied orbitals with each other, and likewise the two empty ones, over both molecules leaves $c_Q$ and $T_4=0$ unchanged but breaks the simple product of pair coefficients. For bond lengths of 0.80 and 1.40 angstrom the output shows $c_Q=0.04186$, with $T_4$ zero to rounding error, and an error of 0.0876 eV for CI with doubles relative to full CI. With all interactions included and the two bonds parallel, $T_4$ in this basis is about $1.1\times10^{-4}$ at 2 angstrom and $-3\times10^{-8}$ at 10 angstrom. The interacting calculation is compared with independent RHF and full CI energies at 3 angstrom.

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

## Program and output

```python
"""Two distant minimal-basis H2 molecules A and B: full CI and connected T4.

Result under test: for H = H_A + H_B, with the reference coefficient set to 1,
the quadruple coefficient c_Q equals c_A*c_B, the product of the doubles
coefficients of the separate monomers, and the connected amplitude T4 is zero.
g, u : even (occupied) and odd (empty) orbital of a monomer
K = (gu|gu);  2*Delta = energy of u^2 minus energy of g^2
eps = Delta - sqrt(Delta^2 + K^2), monomer correlation energy;  c = eps/K
Spatial orbital order in the dimer: gA, gB, uA, uB.
Internal unit: hartree and bohr. Printed unit: eV and angstrom.
"""
from functools import reduce
import numpy as np
from scipy import sparse, constants
from scipy.linalg import expm
from pyscf import gto, scf, fci

EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10  # angstrom

# ---------- determinant space from fermion ladder operators ----------
N_MODES = 8  # mode = 2*spatial orbital + spin
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
phase = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
one = sparse.identity(2, format="csr")


def annihilator(mode):
    factors = [phase] * mode + [lower] + [one] * (N_MODES - mode - 1)
    return reduce(lambda x, y: sparse.kron(x, y, format="csr"), factors)


ann = [annihilator(m) for m in range(N_MODES)]
bits = (np.arange(256)[:, None] >> (7 - np.arange(8))) & 1
sector = np.where((bits[:, 0::2].sum(1) == 2) & (bits[:, 1::2].sum(1) == 2))[0]
dets = [tuple(int(b) for b in bits[s]) for s in sector]
n_det = len(dets)


def restrict(op):
    return op.tocsr()[sector][:, sector].toarray()


def closed_shell(*orbitals):
    occ = [0] * N_MODES
    for p in orbitals:
        occ[2 * p] = occ[2 * p + 1] = 1
    return dets.index(tuple(occ))


REF, DA, DB = closed_shell(0, 1), closed_shell(2, 1), closed_shell(0, 3)
QUAD = closed_shell(2, 3)
E = [[restrict(ann[2*p].T @ ann[2*q] + ann[2*p+1].T @ ann[2*q+1])
      for q in range(4)] for p in range(4)]

# excitation operators tau with tau|reference> = +|determinant>
tau, rank = [], []
for i, occ in enumerate(dets):
    holes = [m for m in range(4) if occ[m] == 0]
    particles = [m for m in range(4, 8) if occ[m] == 1]
    op = sparse.identity(256, format="csr")
    for hole, particle in zip(holes, particles):
        op = op @ ann[particle].T @ ann[hole]
    mat = restrict(op)
    assert abs(abs(mat[i, REF]) - 1) < 1e-12
    tau.append(mat * mat[i, REF])
    rank.append(len(holes))
rank = np.array(rank)


def ci_matrix(h, eri, e_nuc):
    H = e_nuc * np.eye(n_det)
    for p in range(4):
        for q in range(4):
            H += h[p, q] * E[p][q]
            for r in range(4):
                for s in range(4):
                    two = E[p][q] @ E[r][s]
                    if q == r:
                        two = two - E[p][s]
                    H += 0.5 * eri[p, q, r, s] * two
    return H


def ground_state(H):
    energies, vectors = np.linalg.eigh(H)
    assert energies[1] - energies[0] > 1e-3
    return energies, vectors[:, 0] / vectors[REF, 0]


def connected_amplitudes(c):
    """Logarithm of the wave operator; the series ends at fourth power."""
    X = sum(c[i] * tau[i] for i in range(n_det) if i != REF)
    X2 = X @ X
    T = X - X2 / 2 + X2 @ X / 3 - X2 @ X2 / 4
    return T[:, REF]


def transform(mol, C):
    h = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
    eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", mol.intor("int2e"),
                    C, C, C, C, optimize=True)
    return h, eri


def molecule(positions_angstrom):
    atoms = [("H", tuple(np.array(x) / BOHR)) for x in positions_angstrom]
    return gto.M(atom=atoms, basis="sto-3g", unit="Bohr", verbose=0)


# ---------- separate monomers ----------
bond = {"A": 0.80, "B": 1.40}
mono = {}
for name, length in bond.items():
    mol = molecule([(0, 0, -length / 2), (0, 0, length / 2)])
    S = mol.intor("int1e_ovlp")[0, 1]
    C = np.array([[1 / np.sqrt(2 + 2*S), 1 / np.sqrt(2 - 2*S)],
                  [1 / np.sqrt(2 + 2*S), -1 / np.sqrt(2 - 2*S)]])
    h, eri = transform(mol, C)
    K = eri[0, 1, 0, 1]
    e_ref = 2 * h[0, 0] + eri[0, 0, 0, 0]
    delta = (2 * h[1, 1] + eri[1, 1, 1, 1] - e_ref) / 2
    eps = delta - np.hypot(delta, K)
    e_fci, vec = fci.direct_spin1.kernel(h, eri, 2, 2)
    vec = np.asarray(vec).reshape(2, 2)
    c_fci = vec[1, 1] / vec[0, 0]
    assert abs(e_fci - e_ref - eps) < 1e-9
    assert abs(c_fci - eps / K) < 1e-8
    mono[name] = dict(C=C, h=h, eri=eri, K=K, delta=delta, eps=eps,
                      c=eps / K, c_fci=c_fci, nuc=mol.energy_nuc())
A, B = mono["A"], mono["B"]

# ---------- non-interacting dimer ----------
h_inf, eri_inf = np.zeros((4, 4)), np.zeros((4, 4, 4, 4))
for m, orbs in ((A, [0, 2]), (B, [1, 3])):
    h_inf[np.ix_(orbs, orbs)] = m["h"]
    eri_inf[np.ix_(orbs, orbs, orbs, orbs)] = m["eri"]
nuc_inf = A["nuc"] + B["nuc"]
H_inf = ci_matrix(h_inf, eri_inf, nuc_inf)
levels, c_inf = ground_state(H_inf)
t_inf = connected_amplitudes(c_inf)
four = [REF, DA, DB, QUAD]
others = [i for i in range(n_det) if i not in four]
coupling = np.abs(H_inf[np.ix_(four, others)]).max()
assert coupling < 1e-11
KA, KB, dA, dB = A["K"], B["K"], A["delta"], B["delta"]
hand = np.array([[0, KA, KB, 0], [KA, 2*dA, 0, KB],
                 [KB, 0, 2*dB, KA], [0, KB, KA, 2*dA + 2*dB]])
block = H_inf[np.ix_(four, four)] - H_inf[REF, REF] * np.eye(4)
assert np.allclose(block, hand, atol=1e-11)
e_corr = levels[0] - H_inf[REF, REF]
assert abs(e_corr - A["eps"] - B["eps"]) < 1e-10
assert abs(c_inf[DA] - A["c_fci"]) < 1e-8
assert abs(c_inf[DB] - B["c_fci"]) < 1e-8
product = A["c_fci"] * B["c_fci"]
assert abs(c_inf[QUAD] - product) < 1e-8 and product > 1e-3
assert abs(t_inf[QUAD]) < 1e-10
assert np.abs(t_inf[(rank == 1) | (rank == 3)]).max() < 1e-10
# exponential of the monomer doubles alone reproduces the full CI vector
T2 = A["c_fci"] * tau[DA] + B["c_fci"] * tau[DB]
assert np.allclose(expm(T2)[:, REF], c_inf, atol=1e-8)
# CI restricted to the reference and all double excitations
keep = np.where((rank == 0) | (rank == 2))[0]
e_cid = np.linalg.eigvalsh(H_inf[np.ix_(keep, keep)])[0] - H_inf[REF, REF]
assert e_cid > e_corr + 1e-6

# ---------- same system with orbitals mixed over both monomers ----------
mix = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
U = np.kron(np.eye(2), mix)
h_mix = U.T @ h_inf @ U
eri_mix = np.einsum("abcd,ap,bq,cr,ds->pqrs", eri_inf, U, U, U, U,
                    optimize=True)
levels_mix, c_mix = ground_state(ci_matrix(h_mix, eri_mix, nuc_inf))
t_mix = connected_amplitudes(c_mix)
assert abs(levels_mix[0] - levels[0]) < 1e-10
assert abs(c_mix[QUAD] - c_inf[QUAD]) < 1e-9
assert abs(t_mix[QUAD]) < 1e-10
for d in (DA, DB):
    assert abs(c_mix[d] - (A["c_fci"] + B["c_fci"]) / 4) < 1e-8
assert abs(c_mix[DA] * c_mix[DB] - c_mix[QUAD]) > 1e-3

# ---------- interacting parallel molecules at finite distance ----------
rows = []
for R in (2.0, 3.0, 5.0, 10.0):
    a, b = bond["A"] / 2, bond["B"] / 2
    mol = molecule([(0, 0, -a), (0, 0, a), (R, 0, -b), (R, 0, b)])
    C = np.zeros((4, 4))
    C[np.ix_([0, 1], [0, 2])] = A["C"]
    C[np.ix_([2, 3], [1, 3])] = B["C"]
    w, V = np.linalg.eigh(C.T @ mol.intor("int1e_ovlp") @ C)
    C = C @ (V / np.sqrt(w)) @ V.T  # symmetric orthonormalization
    h, eri = transform(mol, C)
    H = ci_matrix(h, eri, mol.energy_nuc())
    ev, c = ground_state(H)
    t = connected_amplitudes(c)
    assert np.abs(t[(rank == 1) | (rank == 3)]).max() < 1e-9
    if R == 3.0:
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-12
        mf.kernel()
        assert mf.converged and abs(mf.e_tot - H[REF, REF]) < 1e-8
        assert abs(fci.FCI(mf).kernel()[0] - ev[0]) < 1e-8
    rows.append((R, c[QUAD], c[QUAD] - product,
                 c[QUAD] - c[DA] * c[DB], t[QUAD], (ev[0] - levels[0]) * EV))
near, far = rows[0], rows[-1]
assert abs(far[2]) < 1e-4 * product and abs(far[4]) < 1e-4 * product
assert abs(far[2]) < 0.01 * abs(near[2])
assert abs(far[4]) < 0.01 * abs(near[4])

# ---------- output ----------
print(f"1 hartree = {EV:.6f} eV; 1 bohr = {BOHR:.6f} angstrom")
for name, m in mono.items():
    print(f"Monomer {name}: bond length = {bond[name]:.2f} angstrom")
    print(f"  h_gg = {m['h'][0,0]*EV:.5f} eV, h_uu = {m['h'][1,1]*EV:.5f} eV")
    print(f"  J_gg = {m['eri'][0,0,0,0]*EV:.5f} eV, "
          f"J_uu = {m['eri'][1,1,1,1]*EV:.5f} eV")
    print(f"  K = {m['K']*EV:.5f} eV, Delta = {m['delta']*EV:.5f} eV, "
          f"2 Delta = {2*m['delta']*EV:.5f} eV")
    print(f"  sqrt(Delta^2+K^2) = {np.hypot(m['delta'], m['K'])*EV:.5f} eV")
    print(f"  correlation energy eps = {m['eps']*EV:.6f} eV")
    print(f"  c from formula = {m['c']:.8f}, "
          f"from monomer full CI = {m['c_fci']:.8f}")
print(f"Non-interacting dimer: {n_det} determinants, 4 in coupled block")
print(f"  largest coupling of block to the rest = {coupling*EV:.1e} eV")
print(f"  2 Delta_A + 2 Delta_B = {2*(dA+dB)*EV:.5f} eV")
print(f"  full CI c_A = {c_inf[DA]:.8f}, c_B = {c_inf[DB]:.8f}")
print(f"  full CI c_Q = {c_inf[QUAD]:.8f}")
print(f"  product of monomer coefficients = {product:.8f}")
print(f"  c_Q minus product = {c_inf[QUAD]-product:.1e}")
print(f"  connected T4 from logarithm = {t_inf[QUAD]:.1e}")
print(f"  reference weight in normalized state = {1/(c_inf@c_inf):.6f}")
print(f"  correlation energy, full CI = {e_corr*EV:.6f} eV "
      f"= {e_corr:.8f} hartree")
print(f"  sum of monomer eps = {(A['eps']+B['eps'])*EV:.6f} eV")
print(f"  correlation energy, CI doubles = {e_cid*EV:.6f} eV")
print(f"  error of CI doubles = {(e_cid-e_corr)*EV:.6f} eV")
print("Orbitals mixed by 45 degrees over both monomers:")
print(f"  pair coefficients = {c_mix[DA]:.8f} and {c_mix[DB]:.8f}")
print(f"  their product = {c_mix[DA]*c_mix[DB]:.8f}, "
      f"c_Q = {c_mix[QUAD]:.8f}, T4 = {t_mix[QUAD]:.1e}")
print("Interacting dimer, parallel bonds, R = midpoint distance:")
print("(c_A, c_B: dimer values; product0: separate monomers)")
for R, cq, dev0, dev, t4, e_int in rows:
    print(f"  R = {R:.1f} angstrom: c_Q = {cq:.8f}, T4 = {t4:.3e}")
    print(f"    c_Q-product0 = {dev0:.3e}, c_Q-c_A*c_B = {dev:.3e}, "
          f"E_int = {e_int:.3e} eV")
print("PASS")
```

Running it gives:

```
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
Monomer A: bond length = 0.80 angstrom
  h_gg = -33.13873 eV, h_uu = -13.86795 eV
  J_gg = 18.05013 eV, J_uu = 18.68855 eV
  K = 5.02395 eV, Delta = 19.58999 eV, 2 Delta = 39.17998 eV
  sqrt(Delta^2+K^2) = 20.22394 eV
  correlation energy eps = -0.633951 eV
  c from formula = -0.12618575, from monomer full CI = -0.12618575
Monomer B: bond length = 1.40 angstrom
  h_gg = -25.63698 eV, h_uu = -17.91652 eV
  J_gg = 15.36950 eV, J_uu = 16.20840 eV
  K = 6.06874 eV, Delta = 8.13990 eV, 2 Delta = 16.27980 eV
  sqrt(Delta^2+K^2) = 10.15321 eV
  correlation energy eps = -2.013305 eV
  c from formula = -0.33175007, from monomer full CI = -0.33175007
Non-interacting dimer: 36 determinants, 4 in coupled block
  largest coupling of block to the rest = 3.1e-15 eV
  2 Delta_A + 2 Delta_B = 55.45978 eV
  full CI c_A = -0.12618575, c_B = -0.33175007
  full CI c_Q = 0.04186213
  product of monomer coefficients = 0.04186213
  c_Q minus product = -2.8e-17
  connected T4 from logarithm = -5.6e-17
  reference weight in normalized state = 0.886734
  correlation energy, full CI = -2.647256 eV = -0.09728486 hartree
  sum of monomer eps = -2.647256 eV
  correlation energy, CI doubles = -2.559625 eV
  error of CI doubles = 0.087631 eV
Orbitals mixed by 45 degrees over both monomers:
  pair coefficients = -0.11448396 and -0.11448396
  their product = 0.01310658, c_Q = 0.04186213, T4 = -8.3e-17
Interacting dimer, parallel bonds, R = midpoint distance:
(c_A, c_B: dimer values; product0: separate monomers)
  R = 2.0 angstrom: c_Q = 0.04318411, T4 = 1.135e-04
    c_Q-product0 = 1.322e-03, c_Q-c_A*c_B = -2.181e-04, E_int = 4.014e-01 eV
  R = 3.0 angstrom: c_Q = 0.04191706, T4 = 1.086e-05
    c_Q-product0 = 5.492e-05, c_Q-c_A*c_B = 9.913e-06, E_int = 1.197e-02 eV
  R = 5.0 angstrom: c_Q = 0.04186307, T4 = -6.136e-08
    c_Q-product0 = 9.372e-07, c_Q-c_A*c_B = 6.478e-07, E_int = 6.417e-05 eV
  R = 10.0 angstrom: c_Q = 0.04186215, T4 = -2.993e-08
    c_Q-product0 = 1.589e-08, c_Q-c_A*c_B = -1.818e-08, E_int = 2.892e-06 eV
PASS
```
